# Coefficients of the point-charge-plus-continuum model for the strong-coupling limit: test program

```python
"""
Result under test (hartree atomic units): the point-charge-plus-continuum model
    W_PC[n] = integral of A n^(4/3) + B |grad n|^2 / n^(4/3),
    A = -(9/10)(4 pi/3)^(1/3),   B = (3/350)(3/(4 pi))^(1/3),
for W_inf = <V_ee> - U, the strong-coupling limit at fixed density n.
Model: every electron has a spherical cell of background charge density +n,
neutral and without dipole moment; cells do not interact; n is linear in a cell.
Symbols: R cell radius, shift = electron position relative to the cell centre,
g = density gradient, U = Hartree energy, f(r) = radius of the second electron
when the first is at radius r.
The cell energies are computed by quadrature from Coulomb's law.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import (erfc, eval_legendre, gammainc, gammaincc,
                           gammaincinv, gammainccinv)

pi = np.pi
A = -0.9 * (4 * pi / 3) ** (1 / 3)
B = 3 / 350 * (3 / (4 * pi)) ** (1 / 3)
B_curved = 1 / 200 * (3 / (4 * pi)) ** (1 / 3)

mu, w_mu = np.polynomial.legendre.leggauss(24)
t, w_t = np.polynomial.legendre.leggauss(16)
t, w_t = (t + 1) / 2, w_t / 2
L_MAX = 6
legendre = [eval_legendre(l, mu) for l in range(L_MAX + 1)]


def sphere_radius(n):
    return (3 / (4 * pi * n)) ** (1 / 3)


def moments(density, R, shift):
    """Charge, dipole and potential of the cell, all about the electron."""
    reach = -shift * mu + np.sqrt(R**2 - shift**2 * (1 - mu**2))
    u = reach[:, None] * t
    weight = 2 * pi * w_mu[:, None] * reach[:, None] * w_t
    rho = density(u * mu[:, None])
    charge = np.sum(weight * rho * u**2)
    dipole = np.sum(weight * rho * u**3 * mu[:, None])
    potential = np.sum(weight * rho * u)
    return charge, dipole, potential


def self_energy(density, R, shift):
    """Coulomb self-energy of the background by a multipole sum."""
    s = R * t
    outer = density(-shift + s[:, None] * mu)
    inner = density(-shift + (s[:, None] * t)[:, :, None] * mu)
    total = 0.0
    for l in range(L_MAX + 1):
        project = (2 * l + 1) / 2 * w_mu * legendre[l]
        rho_outer, rho_inner = outer @ project, inner @ project
        inside = rho_inner @ (w_t * t ** (l + 2))
        total += (16 * pi**2 / (2 * l + 1) ** 2
                  * np.sum(R * w_t * s**4 * rho_outer * inside))
    return total


def solve_cell(density):
    """density(z): background density at height z above the electron."""
    R, shift = sphere_radius(float(density(0.0))), 0.0
    for _ in range(40):
        charge, dipole, _ = moments(density, R, shift)
        R, shift = R * charge ** (-1 / 3), shift + dipole
    charge, dipole, potential = moments(density, R, shift)
    assert abs(charge - 1) < 1e-12 and abs(dipole) < 1e-12 * max(1, R)
    return R, shift, -potential, self_energy(density, R, shift)


# Uniform density: local coefficient
n_ex, g_ex = 0.01, 0.001
R_u, _, attr_u, self_u = solve_cell(lambda z: n_ex + 0 * z)
A_numeric = (attr_u + self_u) / n_ex ** (1 / 3)
assert abs(A_numeric - A) < 1e-11

# One cell in a linear density: closed forms at finite gradient
R_c, d, attr, repul = solve_cell(lambda z: n_ex + g_ex * z)
n_c = n_ex - g_ex * d
phi_d = (2 * pi * n_c * (R_c**2 - d**2 / 3)
         + 2 * pi * g_ex * d * (R_c**2 / 3 - d**2 / 5))
self_formula = 3 / (5 * R_c) + 4 * pi * g_ex**2 * R_c**4 / (105 * n_c)
assert abs(4 * pi * n_c * R_c**3 / 3 - 1) < 1e-11
assert abs(d - g_ex * R_c**2 / (5 * n_c)) < 1e-11
assert abs(attr + phi_d) < 1e-11
assert abs(repul - self_formula) < 1e-11
e_cell = attr + repul
e_local = A * n_ex ** (1 / 3)
e_gradient = B * g_ex**2 / n_ex ** (7 / 3)
assert abs(e_cell - e_local - e_gradient) < 0.1 * e_gradient

# Second-order coefficients in units of R g^2/n^2, at R = 1
n_unit = 3 / (4 * pi)


def gradient_parts(x):
    """x = g R/n; displacement, self-energy, density-shift parts and sum."""
    R, _, e_attr, e_self = solve_cell(lambda z: n_unit * (1 + x * z))
    parts = np.array([e_attr + 1.5 / R, e_self - 0.6 / R, 0.9 - 0.9 / R])
    return np.append(parts, parts.sum()) / x**2


parts = (4 * gradient_parts(0.01) - gradient_parts(0.02)) / 3
assert np.allclose(parts, [-2 / 25, 1 / 35, 3 / 50, 3 / 350],
                   rtol=0, atol=1e-6)
trend = {x: gradient_parts(x)[3] for x in (0.4, 0.2, 0.1)}
assert abs(trend[0.1] - 3 / 350) < abs(trend[0.4] - 3 / 350)

# Curvature of the density: first-order response of the cell energy
q = 1e-3
e_plus = sum(solve_cell(lambda z: n_unit + q * z**2)[2:])
e_minus = sum(solve_cell(lambda z: n_unit - q * z**2)[2:])
curvature_coefficient = (e_plus - e_minus) / (4 * q)
assert abs(curvature_coefficient + pi / 70) < 1e-5


# Slow cosine density: gradient coefficient when curvature is kept
def wave_coefficient(k, amplitude=0.3, points=32):
    top = bottom = 0.0
    for phase in 2 * pi * np.arange(points) / points:
        def density(z):
            return n_unit * (1 + amplitude * np.cos(phase + k * z))
        n = float(density(0.0))
        slope = -n_unit * amplitude * k * np.sin(phase)
        top += n * (sum(solve_cell(density)[2:]) - A * n ** (1 / 3))
        bottom += slope**2 / n ** (4 / 3)
    return top / bottom / (3 / (4 * pi)) ** (1 / 3)


wave = (4 * wave_coefficient(0.05) - wave_coefficient(0.1)) / 3
assert abs(wave - 1 / 200) < 1e-5
assert abs(wave - 3 / 350) > 1e-3


# bcc crystal of electrons in a uniform background, sphere radius 1
def bcc_energy(alpha):
    volume = 4 * pi / 3
    a = (2 * volume) ** (1 / 3)
    m = np.arange(-6, 7)
    grid = np.array(np.meshgrid(m, m, m)).reshape(3, -1).T
    sites = a * np.vstack([grid, grid + 0.5])
    r = np.linalg.norm(sites, axis=1)
    r = r[r > 1e-9]
    even = grid[grid.sum(axis=1) % 2 == 0]
    G2 = (2 * pi / a) ** 2 * np.sum(even**2, axis=1)
    G2 = G2[G2 > 1e-9]
    return 0.5 * (np.sum(erfc(alpha * r) / r)
                  + 4 * pi / volume * np.sum(np.exp(-G2 / (4 * alpha**2)) / G2)
                  - 2 * alpha / np.sqrt(pi) - pi / (alpha**2 * volume))


bcc = bcc_energy(1.0)
assert abs(bcc - bcc_energy(1.2)) < 1e-10
assert abs(bcc + 0.9) < 0.01

# Two-electron density n = (2/pi) exp(-2r)
r_half = gammaincinv(3, 0.5) / 2


def partner(r):
    """Radius f(r) enclosing as much charge as lies outside r."""
    if r < r_half:
        return gammainccinv(3, gammainc(3, 2 * r)) / 2
    return gammaincinv(3, gammaincc(3, 2 * r)) / 2


def integrate(func, start=0.0, end=30.0):
    if start < r_half < end:
        return integrate(func, start, r_half) + integrate(func, r_half, end)
    return quad(func, start, end, epsabs=1e-11, epsrel=1e-10, limit=200)[0]


def density2(r):
    return 2 / pi * np.exp(-2 * r)


def hartree_potential(r):
    return 2 * (1 / r - np.exp(-2 * r) * (1 + 1 / r))


U = integrate(lambda r: 2 * gammainc(3, 2 * r) * 4 * pi * r * density2(r))
V_ee = integrate(lambda r: 4 * r**2 * np.exp(-2 * r) / (r + partner(r)))
W_exact = V_ee - U


def energy_in_background(r):
    f = partner(r)
    return 1 / (r + f) - hartree_potential(r) - hartree_potential(f) + U


W_background = integrate(
    lambda r: 4 * r**2 * np.exp(-2 * r) * energy_in_background(r))
assert abs(U - 5 / 4) < 1e-8
assert abs(W_background - W_exact) < 1e-7


# Dual potential: certifies that the opposite-side arrangement is minimal
def dual_raw(r):
    return integrate(lambda x: 1 / (x + partner(x)) ** 2, r, 30.0) + 1 / 30


dual_constant = 1 / (4 * r_half) - dual_raw(r_half)
radii = np.geomspace(0.05, 12, 40)
dual = np.array([dual_raw(r) for r in radii]) + dual_constant
slack = 1 / (radii[:, None] + radii) - dual[:, None] - dual
assert slack.min() > -1e-7
for r in (0.3, 0.8, 2.0, 4.0):
    f = partner(r)
    pair = dual_raw(r) + dual_raw(f) + 2 * dual_constant
    assert abs(pair - 1 / (r + f)) < 1e-7

I_local = integrate(lambda r: 4 * pi * r**2 * density2(r) ** (4 / 3), 0, 60)
I_grad = integrate(lambda r: 4 * pi * r**2 * (2 * density2(r)) ** 2
                   / density2(r) ** (4 / 3), 0, 60)
assert abs(I_local - 27 * pi / 64 * (2 / pi) ** (4 / 3)) < 1e-8
assert abs(I_grad - 27 * pi / 2 * (2 / pi) ** (2 / 3)) < 1e-7
W_local, W_grad = A * I_local, B * I_grad
W_PC = W_local + W_grad
W_curved = W_local + B_curved * I_grad
assert abs(W_PC - W_exact) < abs(W_local - W_exact)
eV = physical_constants["Hartree energy in eV"][0]

print("COEFFICIENTS (hartree atomic units)")
print(f"A, formula                        {A:.6f}")
print(f"A, from uniform cell              {A_numeric:.6f}")
print(f"B, formula                        {B:.7f}")
print(f"B, from cell quadrature           {parts[3] * B / (3 / 350):.7f}")
print("GRADIENT PARTS of e, in units of R g^2/n^2")
print(f"electron-background part          {parts[0]:.6f}")
print(f"background self-energy part       {parts[1]:.6f}")
print(f"density-shift part                {parts[2]:.6f}")
print(f"sum                               {parts[3]:.6f}")
print(f"3/350                             {3 / 350:.6f}")
for x, value in trend.items():
    print(f"effective sum at gR/n = {x:.1f}       {value:.6f}")
print("CURVATURE OF THE DENSITY")
print(f"e per R^4 lap(n), numerical       {curvature_coefficient:.6f}")
print(f"-pi/70                            {-pi / 70:.6f}")
print(f"cosine density, replaces 3/350    {wave:.6f}")
print(f"B with curvature kept             {B_curved:.7f}")
print("ONE CELL")
print(f"density at electron               {n_ex:.3f} bohr^-3")
print(f"density gradient                  {g_ex:.4f} bohr^-4")
print(f"radius R for uniform density      {R_u:.5f} bohr")
print(f"gR/n                              {g_ex * R_u / n_ex:.4f}")
print(f"cell radius R_c                   {R_c:.5f} bohr")
print(f"density at cell centre n_c        {n_c:.7f} bohr^-3")
print(f"electron displacement d           {d:.5f} bohr")
print(f"electron-background energy        {attr:.7f} hartree")
print(f"background self-energy            {repul:.7f} hartree")
print(f"cell energy, quadrature           {e_cell:.7f} hartree")
print(f"local term of e                   {e_local:.7f} hartree")
print(f"gradient term of e                {e_gradient:.7f} hartree")
print(f"second-order formula              {e_local + e_gradient:.7f} hartree")
print("BCC CRYSTAL, sphere radius 1 bohr")
print(f"energy per electron, Ewald        {bcc:.6f} hartree")
print(f"energy per electron, PC cell      {A * n_unit ** (1 / 3):.6f} hartree")
print("TWO-ELECTRON DENSITY (2/pi) exp(-2r)")
print(f"integral of n^(4/3)               {I_local:.6f} bohr^-1")
print(f"integral of |grad n|^2/n^(4/3)    {I_grad:.6f} bohr^-1")
print(f"radius where f(r) = r             {r_half:.5f} bohr")
print(f"f(r) at r = 2 bohr                {partner(2.0):.5f} bohr")
print(f"minimum repulsion V_ee            {V_ee:.6f} hartree")
print(f"Hartree energy U                  {U:.6f} hartree")
print(f"W_inf exact                       {W_exact:.6f} hartree")
print(f"W_inf via background              {W_background:.6f} hartree")
print(f"PC local term                     {W_local:.6f} hartree")
print(f"PC gradient term                  {W_grad:.6f} hartree")
print(f"PC total                          {W_PC:.6f} hartree")
print(f"PC deviation from exact           {100 * (W_PC / W_exact - 1):.2f} %")
print(f"local-only deviation              {100 * (W_local / W_exact - 1):.2f} %")
print(f"total with 1/200                  {W_curved:.6f} hartree")
print(f"deviation with 1/200              {100 * (W_curved / W_exact - 1):.2f} %")
print(f"W_inf exact, converted            {W_exact * eV:.3f} eV")
print(f"PC total, converted               {W_PC * eV:.3f} eV")
print("no test failed")
```

Output:

```
COEFFICIENTS (hartree atomic units)
A, formula                        -1.450793
A, from uniform cell              -1.450793
B, formula                        0.0053173
B, from cell quadrature           0.0053173
GRADIENT PARTS of e, in units of R g^2/n^2
electron-background part          -0.080000
background self-energy part       0.028571
density-shift part                0.060000
sum                               0.008571
3/350                             0.008571
effective sum at gR/n = 0.4       0.009000
effective sum at gR/n = 0.2       0.008670
effective sum at gR/n = 0.1       0.008596
CURVATURE OF THE DENSITY
e per R^4 lap(n), numerical       -0.044880
-pi/70                            -0.044880
cosine density, replaces 3/350    0.005000
B with curvature kept             0.0031018
ONE CELL
density at electron               0.010 bohr^-3
density gradient                  0.0010 bohr^-4
radius R for uniform density      2.87941 bohr
gR/n                              0.2879
cell radius R_c                   2.89598 bohr
density at cell centre n_c        0.0098294 bohr^-3
electron displacement d           0.17065 bohr
electron-background energy        -0.5203512 hartree
background self-energy            0.2080402 hartree
cell energy, quadrature           -0.3123110 hartree
local term of e                   -0.3125638 hartree
gradient term of e                0.0002468 hartree
second-order formula              -0.3123170 hartree
BCC CRYSTAL, sphere radius 1 bohr
energy per electron, Ewald        -0.895929 hartree
energy per electron, PC cell      -0.900000 hartree
TWO-ELECTRON DENSITY (2/pi) exp(-2r)
integral of n^(4/3)               0.725839 bohr^-1
integral of |grad n|^2/n^(4/3)    31.386078 bohr^-1
radius where f(r) = r             1.33703 bohr
f(r) at r = 2 bohr                0.84113 bohr
minimum repulsion V_ee            0.339180 hartree
Hartree energy U                  1.250000 hartree
W_inf exact                       -0.910820 hartree
W_inf via background              -0.910820 hartree
PC local term                     -1.053042 hartree
PC gradient term                  0.166889 hartree
PC total                          -0.886154 hartree
PC deviation from exact           -2.71 %
local-only deviation              15.61 %
total with 1/200                  -0.955691 hartree
deviation with 1/200              4.93 %
W_inf exact, converted            -24.785 eV
PC total, converted               -24.113 eV
no test failed
```
